# Is second sound in a crystal just elastic sound carrying extra heat?: a numerical check

```python
"""
Second sound in a crystal: a wave of phonon energy and quasi-momentum.
Result under test: speed c2 with c2^2 = (1/3) sum(v^-3)/sum(v^-5), its
damping, and the tiny lattice strain gamma*C*dT/(rho*(cL^2-c2^2)) it carries.
Symbols: v branch speeds, C heat capacity per volume, tau_n and tau_r normal
and resistive collision times, gamma Grueneisen number, k wave number,
u phonon drift velocity, rho mass density. Patterns vary as exp(i k x + lam t).
Parameters are rough round values in the regime of pure sodium fluoride.
"""
import numpy as np
from scipy.constants import hbar, k as kB, N_A
from scipy.linalg import expm

T0 = 15.0
v_long, v_trans = 6000.0, 3500.0
rho, gamma = 2800.0, 1.0
tau_n, tau_r = 0.05e-6, 1.0e-6
wavelength, dT, path = 4e-3, 0.010, 8e-3
molar_mass = 0.042
k0 = 2*np.pi/wavelength
speeds = np.array([v_long, v_trans])
copies = np.array([1.0, 2.0])


def second_speed(vl, vt):
    return np.sqrt((vl**-3 + 2*vt**-3)/(vl**-5 + 2*vt**-5)/3)


c2 = second_speed(v_long, v_trans)
C_branch = copies*2*np.pi**2/15*kB*(kB*T0/(hbar*speeds))**3
C = C_branch.sum()
share = C_branch/C
v2_mean = share @ speeds**2
a_visc = v2_mean/6 - c2**2/10

# Bose integrals of a drifting phonon gas, from the definition
gx, gw = np.polynomial.legendre.leggauss(100)
x_grid, x_wt = 22.5*(gx + 1), 22.5*gw
mu12, w12 = np.polynomial.legendre.leggauss(12)


def moments(T, u):
    """energy density, energy flux, momentum density, momentum flux, number"""
    total = np.zeros(5)
    for v, g in zip(speeds, copies):
        scale = kB*T0/(hbar*v)
        q = (x_grid*scale)[:, None]
        m = mu12[None, :]
        n = 1/np.expm1(hbar*q*(v - m*u)/(kB*T))
        wt = g*(x_wt*scale)[:, None]*w12[None, :]/2*q**2/(2*np.pi**2)*n
        total += [np.sum(wt*f) for f in
                  (hbar*v*q, hbar*v*v*q*m, hbar*q*m, hbar*q*v*m*m, 1 + 0*q)]
    return total


hT, hu = 0.01, 10.0
by_T = (moments(T0 + hT, 0) - moments(T0 - hT, 0))/(2*hT)
by_u = (moments(T0, hu) - moments(T0, -hu))/(2*hu)
assert abs(by_T[0]/C - 1) < 1e-4
assert abs(by_u[1]/(C*T0/3) - 1) < 1e-4
assert abs(by_u[2]/(T0/3*np.sum(C_branch/speeds**2)) - 1) < 1e-4
assert abs(by_T[3]/(C/3) - 1) < 1e-4
c2_bose = np.sqrt(by_u[1]*by_T[3]/(by_u[2]*by_T[0]))
assert abs(c2_bose/c2 - 1) < 1e-4
number_change = by_T[4]*dT/moments(T0, 0)[4]
assert abs(number_change/(3*dT/T0) - 1) < 1e-3


# Thermal stress from the phonon free energy with strain-shifted frequencies
def free_energy(T, strain):
    total = 0.0
    for v, g in zip(speeds, copies):
        scale = kB*T0/(hbar*v)
        q = x_grid*scale
        arg = hbar*v*q*(1 - gamma*strain)/(kB*T)
        total += g*kB*T*np.sum(x_wt*scale*q**2*np.log(-np.expm1(-arg)))
    return total/(2*np.pi**2)


hs, ht = 1e-3, 0.1
stress_slope = (free_energy(T0+ht, hs) - free_energy(T0+ht, -hs)
                - free_energy(T0-ht, hs) + free_energy(T0-ht, -hs))/(4*hs*ht)
assert abs(stress_slope/(-gamma*C) - 1) < 1e-3


# Kinetic equation resolved in branch, direction and (optionally) frequency
def kinetic(k, tn, tr, power=0):
    """normal rate grows as frequency**power; tn is the mean normal time"""
    mu, w = np.polynomial.legendre.leggauss(16)
    if power == 0:
        h, factor = np.ones(1), np.ones(1)
    else:
        y, wy = np.polynomial.legendre.leggauss(14)
        x = 12.5*(y + 1)
        h = wy*x**4*np.exp(-x)/np.expm1(-x)**2
        h = h/h.sum()
        factor = x**power*np.sum(h*x**(-float(power)))
    V, F, M = [z.ravel() for z in
               np.meshgrid(speeds, factor, mu, indexing="ij")]
    W = (share[:, None, None]*h[None, :, None]*w[None, None, :]/2).ravel()
    RN, P = F/tn, M/V
    A = np.diag(-1j*k*V*M - RN - 1/tr)
    A = A + np.outer(RN, W*RN)/np.sum(W*RN)
    A = A + np.outer(RN*P, W*RN*P)/np.sum(W*RN*P*P)
    A = A + np.outer(np.ones(len(W)), W)/tr
    return A, W, P


def wave_root(k, tn, tr, power=0):
    A, W, P = kinetic(k, tn, tr, power)
    vals, vecs = np.linalg.eig(A)
    trial = W*(1 + 3*c2*P)
    overlap = np.abs(trial @ vecs)/np.sqrt(W @ np.abs(vecs)**2)
    return vals[np.argmax(overlap)]


k_small = 0.02/(v_long*tau_n)
for power in (0, 1):
    root = wave_root(k_small, tau_n, np.inf, power)
    assert abs(-root.imag/(c2*k_small) - 1) < 2e-3
    assert abs(-root.real/(a_visc*tau_n*k_small**2) - 1) < 0.02

# Least relative damping, located by a scan of the kinetic equation
tr_wide = 1000*tau_n
k_best_wide = 1/np.sqrt(2*a_visc*tau_n*tr_wide)
k_scan = k_best_wide*np.geomspace(0.5, 2, 41)
loss = np.array([-wave_root(q, tau_n, tr_wide).real/(c2*q) for q in k_scan])
assert abs(loss.min()/(np.sqrt(2*a_visc*tau_n/tr_wide)/c2) - 1) < 0.03
assert abs(k_scan[loss.argmin()]/k_best_wide - 1) < 0.15

# Strong resistive scattering: the slowest mode must not oscillate
tr_short = 0.05e-6
slow = np.linalg.eigvals(kinetic(k0, 0.005e-6, tr_short)[0])
slow = slow[np.argmax(slow.real)]
slow_formula = -(1 - np.sqrt(1 - (2*c2*k0*tr_short)**2))/(2*tr_short)
assert abs(slow.imag) < 1e-5*abs(slow.real)
assert abs(slow.real/slow_formula - 1) < 0.05

# The worked example: formula against kinetic equation
# (tolerances allow for higher powers of k*v*tau_n, which is not tiny here)
gamma_r, gamma_n = 1/(2*tau_r), a_visc*tau_n*k0**2
decay = gamma_r + gamma_n
omega = np.sqrt((c2*k0)**2 - gamma_r**2)
root0 = wave_root(k0, tau_n, tau_r)
assert abs(-root0.imag/omega - 1) < 0.10
assert abs(-root0.real/decay - 1) < 0.15
half = np.pi/omega
A0, W0, _ = kinetic(k0, tau_n, tau_r)
flip_kinetic = (W0 @ expm(A0*half) @ np.ones(len(W0))).real
flip_formula = -np.exp(-decay*half)
assert flip_kinetic < 0 and abs(flip_kinetic - flip_formula) < 0.08
root_freq = wave_root(k0, tau_n, tau_r, 2)
assert -root_freq.real < abs(root_freq.imag)


# Coupled lattice and phonon balance laws, scaled variables:
# strain, lattice velocity/v_long, dT/T0, heat flux/(C*T0*v_long)
def coupled(resist):
    s = 1j*k0*v_long
    K = gamma*C*T0/(rho*v_long**2)
    B = np.array([[0, s, 0, 0], [s, 0, -s*K, 0], [0, -gamma*s, 0, -s],
                  [0, 0, -s*(c2/v_long)**2, -resist]], dtype=complex)
    vals, vecs = np.linalg.eig(B)
    pick = [i for i in np.argsort(np.abs(vals.imag)) if vals[i].imag > 0]
    assert len(pick) == 2
    return vals[pick], vecs[0, pick]/(vecs[2, pick]*T0)


strain2 = gamma*C*dT/(rho*(v_long**2 - c2**2))
strain1 = dT*(1 - (c2/v_long)**2)/(gamma*T0)
lam, ratio = coupled(0.0)
assert abs(lam[0].imag/(c2*k0) - 1) < 1e-5
assert abs(lam[1].imag/(v_long*k0) - 1) < 1e-5
assert abs(ratio[0]*dT/strain2 - 1) < 1e-4
assert abs(ratio[1]*dT/(-strain1) - 1) < 1e-4
lam_d, ratio_d = coupled(1/tau_r)
assert abs(abs(ratio_d[0])*dT/strain2 - 1) < 0.03
assert abs(abs(ratio_d[1])*dT/strain1 - 1) < 0.03

# Sizes of neglected effects
# (the sine-law slowing is taken at one mean wave number; averaged over
# thermal transverse phonons the same law gives about 8 %, and carried
# through the mode sums it lowers c2 from 2.08 to about 1.91 km/s)
bose_wt = x_wt*x_grid**4*np.exp(-x_grid)/np.expm1(-x_grid)**2
x_mean = np.sum(bose_wt*x_grid)/bose_wt.sum()
q_zone = (6*np.pi**2*rho*N_A/molar_mass)**(1/3)
zone_part = x_mean*kB*T0/(hbar*v_trans*q_zone)
slowdown = 1 - np.cos(np.pi/2*zone_part)


def show(label, value, unit, fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough, sodium fluoride regime)")
show("temperature", T0, "K")
show("longitudinal sound speed", v_long/1e3, "km/s")
show("transverse sound speed", v_trans/1e3, "km/s")
show("mass density", rho/1e3, "g/cm3")
show("Grueneisen number", gamma, "")
show("normal time", tau_n*1e6, "us")
show("resistive time", tau_r*1e6, "us")
show("pattern wavelength", wavelength*1e3, "mm")
show("temperature amplitude", dT*1e3, "mK")
print("SPEED AND ARRIVAL")
show("heat capacity", C/1e6, "J/(cm3 K)", ".3e")
show("longitudinal share of heat capacity", share[0], "", ".4f")
show("second-sound speed, formula", c2/1e3, "km/s", ".4f")
show("second-sound speed, Bose integrals", c2_bose/1e3, "km/s", ".4f")
show("path length", path*1e3, "mm")
show("arrival, longitudinal sound", path/v_long*1e6, "us")
show("arrival, transverse sound", path/v_trans*1e6, "us")
show("arrival, second sound at c2", path/c2*1e6, "us")
print("DAMPING AND WINDOW")
show("wave number k", k0/1e3, "1/mm", ".4f")
show("c2*k*tau_n", c2*k0*tau_n, "")
show("c2*k*tau_r", c2*k0*tau_r, "")
show("resistive decay rate", gamma_r/1e6, "1/us", ".4f")
show("normal-collision decay rate", gamma_n/1e6, "1/us", ".4f")
show("total decay rate, formula", decay/1e6, "1/us", ".4f")
show("total decay rate, kinetic", -root0.real/1e6, "1/us", ".4f")
show("angular frequency, formula", omega/1e6, "rad/us", ".4f")
show("angular frequency, kinetic", -root0.imag/1e6, "rad/us", ".4f")
show("half period", half*1e6, "us", ".4f")
show("dT after half period, formula", flip_formula*dT*1e3, "mK")
show("dT after half period, kinetic", flip_kinetic*dT*1e3, "mK")
show("tau_r below which no oscillation", 1e6/(2*c2*k0), "us")
show("least damping ratio by formula, these times",
     np.sqrt(2*a_visc*tau_n/tau_r)/c2, "")
show("same, equal times (extrapolated)", np.sqrt(2*a_visc)/c2, "")
print("WHAT MOVES (amplitudes)")
show("phonon number change", number_change, "", ".3e")
show("phonon drift velocity", 3*c2*dT/T0, "m/s")
show("heat flux, lossless wave", C*c2*dT/1e4, "W/cm2")
show("strain in second sound", strain2, "", ".3e")
show("lattice velocity in second sound", c2*strain2*1e6, "um/s")
show("lattice displacement", strain2/k0*1e9, "nm", ".3e")
show("elastic-sound strain at same dT", strain1, "", ".3e")
show("ratio of the two strains", strain1/strain2, "", ".3e")
print("NEGLECTED EFFECTS")
show("transverse group slowing at mean thermal k (sine law)", 100*slowdown, "%")
show("c2 if transverse speed is 3.2 km/s",
     second_speed(v_long, 3200.0)/1e3, "km/s")
show("c2 if transverse speed is 3.9 km/s",
     second_speed(v_long, 3900.0)/1e3, "km/s")
show("heat capacity change over dT", 300*dT/T0, "%")
show("decay, normal rate ~ frequency^2", -root_freq.real/1e6, "1/us")
show("ang. frequency, same case", -root_freq.imag/1e6, "rad/us")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS (rough, sodium fluoride regime)
temperature: 15 K
longitudinal sound speed: 6 km/s
transverse sound speed: 3.5 km/s
mass density: 2.8 g/cm3
Grueneisen number: 1
normal time: 0.05 us
resistive time: 1 us
pattern wavelength: 4 mm
temperature amplitude: 10 mK
SPEED AND ARRIVAL
heat capacity: 7.056e-03 J/(cm3 K)
longitudinal share of heat capacity: 0.0903
second-sound speed, formula: 2.0837 km/s
second-sound speed, Bose integrals: 2.0837 km/s
path length: 8 mm
arrival, longitudinal sound: 1.33 us
arrival, transverse sound: 2.29 us
arrival, second sound at c2: 3.84 us
DAMPING AND WINDOW
wave number k: 1.5708 1/mm
c2*k*tau_n: 0.164
c2*k*tau_r: 3.27
resistive decay rate: 0.5000 1/us
normal-collision decay rate: 0.2424 1/us
total decay rate, formula: 0.7424 1/us
total decay rate, kinetic: 0.7339 1/us
angular frequency, formula: 3.2347 rad/us
angular frequency, kinetic: 3.2304 rad/us
half period: 0.9712 us
dT after half period, formula: -4.86 mK
dT after half period, kinetic: -4.91 mK
tau_r below which no oscillation: 0.153 us
least damping ratio by formula, these times: 0.213
same, equal times (extrapolated): 0.951
WHAT MOVES (amplitudes)
phonon number change: 2.000e-03
phonon drift velocity: 4.17 m/s
heat flux, lossless wave: 14.7 W/cm2
strain in second sound: 7.960e-10
lattice velocity in second sound: 1.66 um/s
lattice displacement: 5.067e-04 nm
elastic-sound strain at same dT: 5.863e-04
ratio of the two strains: 7.365e+05
NEGLECTED EFFECTS
transverse group slowing at mean thermal k (sine law): 4.96 %
c2 if transverse speed is 3.2 km/s: 1.9 km/s
c2 if transverse speed is 3.9 km/s: 2.33 km/s
heat capacity change over dT: 0.2 %
decay, normal rate ~ frequency^2: 0.655 1/us
ang. frequency, same case: 3.24 rad/us
ALL CHECKS PASSED
```
